# Isolating one quantum-well subband by Sturm counts and bisection

## A case with two nodes

Take the symmetric matrix with both diagonal entries $a$ and coupling $b\neq0$. Its eigenvalues are $a-|b|$ and $a+|b|$. Subtract a trial energy $\lambda$ from the diagonal and eliminate the first unknown. The two pivots are

$$q_1=a-\lambda,\qquad q_2=a-\lambda-\frac{b^2}{q_1}=\frac{(a-\lambda)^2-b^2}{a-\lambda}.$$

- For $\lambda<a-|b|$, both pivots are positive.
- For $a-|b|<\lambda<a$, $q_1>0$ and $q_2<0$.
- For $a<\lambda<a+|b|$, $q_1<0$ and $q_2>0$.
- For $\lambda>a+|b|$, both are negative.

The number of negative pivots is 0, 1, 1, 2, which is the number of eigenvalues below $\lambda$. The negative sign changes place at $\lambda=a$, where $q_1$ vanishes, but the count does not change. The same holds for any number of nodes, so a chosen level can be enclosed by counting alone.

## The tridiagonal Hamiltonian

At zero in-plane wavevector the one-band envelope equation is

$$-\frac{\hbar^2}{2}\frac{d}{dz}\left(\frac1{m(z)}\frac{d\psi}{dz}\right)+V(z)\psi=E\psi ,$$

with $\psi$ and $\psi'/m$ continuous and $\psi=0$ at both ends of the stack. $V$ is the band edge plus the field energy $eFz$, with its zero at the well centre. The nodes $z_i$, $i=1,\dots,N$, have spacing $h$, and material interfaces lie on nodes.

Integrate over $[z_i-h/2,\,z_i+h/2]$. The flux $\psi'/m$ is continuous, so only its end values survive. Approximate them by $(\psi_{i+1}-\psi_i)/(m_{i+1/2}h)$ and its left-hand partner, then divide by $h$:

$$-t_{i-1/2}\psi_{i-1}+(t_{i-1/2}+t_{i+1/2}+V_i)\psi_i-t_{i+1/2}\psi_{i+1}=E\psi_i,\qquad t_{i+1/2}=\frac{\hbar^2}{2m_{i+1/2}h^2}.$$

At an interface each half of the cell has its own band edge, so $V_i$ is their average. The result is a symmetric tridiagonal matrix $T$ with diagonal $a_i=t_{i-1/2}+t_{i+1/2}+V_i$ and couplings $b_i=-t_{i+1/2}\neq0$.

**Grid error.** Insert the true $\psi$ at the nodes and call the residual $r=(T-E)\psi$. Multiply from the left by the grid eigenvector $\phi$, for which $\phi^{\mathsf T}T=E_h\phi^{\mathsf T}$:

$$E_h-E=\frac{\phi^{\mathsf T}r}{\phi^{\mathsf T}\psi}.$$

Away from interfaces $r_i=O(h^2)$. At an interface the derivatives of $\psi$ jump and $r_i=O(h)$, but one node carries only a fraction $O(h)$ of the sum. Both contributions are $O(h^2)$.

**Uniform limit.** For constant mass, $V=0$ and box length $L$, the vector $\sin(i\theta)$ with $\theta=n\pi h/L$ satisfies $\psi_{i+1}+\psi_{i-1}=2\cos\theta\,\psi_i$. Hence

$$E_n=2t(1-\cos\theta)=\frac{\hbar^2n^2\pi^2}{2mL^2}\left(1-\frac{\theta^2}{12}+\dots\right),$$

and the grid value lies below the continuum one. With interfaces the sign can differ, as it does in the example below.

## Why the signs count levels

Write $T-\lambda=LDL^{\mathsf T}$, where $D$ holds the pivots $q_i$ and $L$ has ones on its diagonal and $l_i$ just below it. Comparing off-diagonal entries gives $l_iq_i=b_i$. Comparing diagonal entries gives $q_i+l_{i-1}^2q_{i-1}=a_i-\lambda$, so

$$q_1=a_1-\lambda,\qquad q_i=a_i-\lambda-\frac{b_{i-1}^2}{q_{i-1}} .$$

Let $\nu$ eigenvalues lie below $\lambda$, let $\mu$ pivots be negative, and let no pivot vanish. With $y=L^{\mathsf T}x$,

$$x^{\mathsf T}(T-\lambda)x=\sum_i q_iy_i^2 .$$

On the span of the $\nu$ lower eigenvectors this form is negative for $x\ne0$. On the space where the $\mu$ components $y_i$ with $q_i<0$ vanish, of dimension $N-\mu$, it is not negative. The two spaces share only $x=0$, so $\nu+N-\mu\le N$, or $\nu\le\mu$. Now exchange the roles. The form is negative on the $\mu$-dimensional space where only those components are nonzero, and not negative on the span of the other $N-\nu$ eigenvectors. This gives $\mu\le\nu$, hence $\mu=\nu$.

**Sturm sequence.** The leading minors $p_i$ of $T-\lambda$ are products of pivots, $p_i=q_1\cdots q_i$, so a negative pivot is a sign change in the sequence $1,p_1,p_2,\dots$ Multiplying the pivot recursion by $p_{i-1}$ gives

$$p_i=(a_i-\lambda)p_{i-1}-b_{i-1}^2p_{i-2}.$$

**Nodes.** Start a solution at the left wall with $\psi_0=0$ and use the rows of $T\psi=\lambda\psi$ to step to the right. The first row gives $\psi_2/\psi_1=q_1/t_{3/2}$. If $\psi_{i-1}/\psi_i=t_{i-1/2}/q_{i-1}$, row $i$ gives

$$t_{i+1/2}\frac{\psi_{i+1}}{\psi_i}=a_i-\lambda-t_{i-1/2}\frac{\psi_{i-1}}{\psi_i}=a_i-\lambda-\frac{b_{i-1}^2}{q_{i-1}}=q_i .$$

A negative pivot is therefore a change of sign of this solution between neighbouring nodes. The count is the grid form of the rule that the number of zeros of this solution between the walls gives the number of levels below.

## Algorithm

Gershgorin's bound supplies the first bracket. If $x_i$ is the largest component of an eigenvector, row $i$ gives $|E-a_i|\le|b_{i-1}|+|b_i|$, so all levels lie between the least $a_i-|b_{i-1}|-|b_i|$ and the greatest $a_i+|b_{i-1}|+|b_i|$.

```
count(lam):
    c = 0
    for i = 1..N:
        q = a[i] - lam
        if i > 1:  q = q - b[i-1]*b[i-1] / q_old
        if q == 0: q = -eta
        if q < 0:  c = c + 1
        q_old = q
    return c

level(n, tol):
    low, high = Gershgorin bracket
    while high - low > tol:
        mid = (low + high)/2
        if mid equals low or high: stop
        if count(mid) >= n: high = mid
        else:               low  = mid
    return (low + high)/2
```

The bracket keeps fewer than $n$ levels below its lower end and at least $n$ below its upper end, so it always holds level $n$. The level is isolated once the end counts are $n-1$ and $n$.

**Cost.** For a first bracket of width $W$, the loop needs $\lceil\log_2(W/\text{tol})\rceil$ counts of $N$ pivots each, whatever $n$ is. Beyond the matrix itself, only the last pivot is stored. Full diagonalisation of a dense matrix takes a number of operations of order $N^3$.

**The state.** If the wave function is wanted, solve $(T-s)x_{\rm new}=x_{\rm old}$ a few times, with $s$ very close to the level found. Each eigenvector component is multiplied by $1/(E_j-s)$, so the chosen one soon dominates, provided that the starting vector contains it.

## Stability and failure modes

**Overflow.** The minors grow roughly like a power of $t$. In the example below, the recursion for $p_i$ leaves the double-precision range at row 171 of 339. The pivots are ratios of minors and avoid this.

**Zero pivot.** Replacing $q_i=0$ by $-\eta$ amounts to lowering $a_i$ by $\eta$, which lowers each eigenvalue by at most $\eta$. If $\lambda$ is itself an eigenvalue, its eigenvector is the solution started at the left wall. There $q_i=0$ means $\psi_{i+1}=0$ with $\psi_i\ne0$, so the level really is lowered and is counted as below. With $a_i=0$, $b_i=1$ and $\lambda=0$, the counts are 2 for four nodes and 3 for five, where zero is an eigenvalue. The quotient $b^2/\eta$ must stay finite; $\eta=10^{-290}$ in energy units of eV suffices here.

**Rounding.** Let $u=2^{-53}$, and let each $\delta$ be a rounding error with $|\delta|\le u$. The computed pivot is

$$\hat q_i=\left[(a_i-\lambda)(1+\delta_1)-\frac{b_{i-1}^2(1+\delta_2)}{\hat q_{i-1}}(1+\delta_3)\right](1+\delta_4).$$

Define $\tilde q_i=\hat q_i/[(1+\delta_1)(1+\delta_4)]$, which has the same sign. Then

$$\tilde q_i=a_i-\lambda-\frac{b_{i-1}^2}{\tilde q_{i-1}}\,\frac{(1+\delta_2)(1+\delta_3)}{(1+\delta_1)(1+\delta_1')(1+\delta_4')},$$

where primes mark the errors of the previous row. These are the exact pivots of a matrix with the same diagonal, whose $b^2$ is changed by five factors. To first order in $u$, each $b$ changes by at most $2.5u$ relatively. A row holds two couplings, so no eigenvalue moves by more than about $5u\max|b|$. As $|b|\propto h^{-2}$, this bound grows on finer grids while the grid error shrinks.

**Close levels.** Two levels nearer than the tolerance may share the final bracket; a smaller tolerance can then separate them. Levels nearer than the rounding bound cannot be separated reliably at any tolerance, and inverse iteration may return a mixture.

## Worked example: an InGaAs channel

The channel is 10 nm of In$_{0.53}$Ga$_{0.47}$As between 12 nm barriers of In$_{0.52}$Al$_{0.48}$As. Rough typical values are masses of 0.041 and 0.075 $m_e$, a band offset of 0.50 eV and gaps of 0.74 and 1.5 eV. The field is 0.05 MV/cm, or 5 meV/nm. The wanted level is $n=2$.

With $h=0.1$ nm there are $34/0.1-1=339$ nodes. In the well,

$$t=\frac{0.0381\ \text{eV nm}^2}{0.041\times(0.1\ \text{nm})^2}=92.93\ \text{eV}.$$

For an interior row in uniform material the lower Gershgorin limit is $V_i$ and the upper one $V_i+4t$. The bracket therefore runs from $-0.0245$ eV, the lowest node potential, to $371.73$ eV. The last counts before isolation are:

| Trial (eV) | Levels below |
|---|---|
| 0.70158 | 7 |
| 0.33854 | 2 |
| 0.15702 | 1 |

After 11 counts the second subband is alone between 0.157 and 0.339 eV. Nine of these counts only brought the upper end down to 0.70 eV. Nearly all of them can be saved by starting the upper end at 0.70 eV or below, after one count has confirmed that at least 2 levels lie below it. For a tolerance of $10^{-12}$ eV, $\log_2(371.75/10^{-12})\approx48.4$, so 49 counts are needed, with $49\times339=16\,611$ pivots.

The result is $E_2=0.198626$ eV, or $3.182\times10^{-13}$ erg. Full diagonalisation differs by $1.2\times10^{-13}$ eV. This is more than the rounding bound of $5.2\times10^{-14}$ eV, but the final bracket is $371.75/2^{49}\approx6.6\times10^{-13}$ eV wide, so its midpoint may be off by half of that. The bound itself was tested by continuing until no floating-point number remained between the ends. Counts in 50-digit arithmetic, with the ends moved outward by the bound, still enclosed level 2.

**Grid error.** Direct integration of the differential equation gives $0.198589$ eV. Relative to it, the matrix level is high by 146.7, 36.8 and 9.2 µeV for steps of 0.2, 0.1 and 0.05 nm. The last two have a ratio of 3.997, as expected for an $h^2$ error. Eliminating that term between them, $[4E(0.05)-E(0.1)]/3$, reproduces the continuum value to about $10^{-8}$ eV. At $h=0.1$ nm the grid error exceeds the rounding bound by a factor of about $7\times10^8$; a tolerance of $10^{-12}$ eV tests the algebra and says nothing about the channel.

## An energy-dependent mass

The gap is not large compared with $E_2$, so coupling to the valence band matters. In a two-band model with coupling $Ak$,

$$(V-E)f+Ak\,g=0,\qquad Ak\,f+(V-E_g-E)g=0 .$$

The second equation gives $g=Akf/(E-V+E_g)$, and the first then gives $E-V=A^2k^2/(E-V+E_g)$. Matching $\hbar^2k^2/2m$ at small $k$ fixes $A^2=\hbar^2E_g/2m$, so

$$E-V=\frac{\hbar^2k^2}{2m(E)},\qquad m(E)=m\left(1+\frac{E-V}{E_g}\right).$$

Put $m(\lambda)$ into $T$. While all masses are positive, they grow with $\lambda$, the kinetic term falls, and $T(\lambda)-\lambda$ decreases. Its number of negative eigenvalues cannot fall as $\lambda$ rises, so the same bisection solves this nonlinear problem without an outer iteration. The bracket must stay where the masses are positive; here it starts as $-0.025$ to $0.5$ eV.

$E_2$ falls by 17.6 meV to 0.181 eV, but $E_1$ rises from 0.048 to 0.050 eV. Two changes compete. Above the band edge the well mass becomes heavier, which lowers a level. Below the barrier edge the barrier mass becomes lighter, which raises it. For $E_1$ the barrier factor is about $1-0.45/1.5=0.70$ and the well factor only $1+0.05/0.74=1.07$, and the barrier wins.

## The model beside a real channel

These parameters lie in the regime of InP-based high-mobility transistors, whose channels are of the order of 10 nm thick and hold some $10^{12}$ electrons per cm². Of the corrections sized here, the energy-dependent mass is the largest: it moves $E_2$ by 9 % and reduces the spacing $E_2-E_1$ from 150 to 131 meV. The other effects below are sized one at a time, with the parabolic mass and all other settings held fixed.

- **Electron charge.** For $n_s=10^{12}$ cm$^{-2}$, an assumed permittivity $\kappa$ of about 14 (13.9 in the program) and flux leaving equally on both sides, the added energy is $-(2\pi e^2n_s/\kappa)\int|z-z'||\psi_1(z')|^2dz'$. One pass, without self-consistency, changes the spacing by $-6.0$ meV. Doping on one side would add a uniform field of $2\pi en_s/\kappa\approx0.065$ MV/cm, comparable with the field assumed.
- **Well width.** A well wider by 0.3 nm lowers $E_2$ by 8.5 meV.
- **In-plane motion.** An electron with in-plane energy $kT=25.9$ meV in the well has less of it in the heavier barrier, which lowers $E_2$ by 1.2 meV.
- **Filling at 300 K.** If the first subband holds all electrons and the in-plane mass is parabolic, the Fermi level is 55.5 meV above $E_1$, or about $2kT$, so the gas is moderately degenerate. At this Fermi level the second subband would hold about 1.1 % of $n_s$, or 2.4 % if only the spacing is taken from the nonparabolic model. An in-plane mass that grows with energy would lower the Fermi level.
- **Leakage.** Moving the walls out to 18 nm barriers lowers $E_2$ by 3.6 neV. Replacing the left wall by an open lead, with the barrier mass and its band edge at zero energy, gives a width of about 7 neV and a lifetime of about 90 ns.
- **Interband tunnelling.** The potential drop across the stack is 0.17 eV, below the 0.74 eV gap. With these offsets no valence state in the stack is level with a conduction state.

For this channel $E_2$ is therefore about 0.18 eV, uncertain by at least 10 meV. The third level, at 0.433 eV, shows another limit of the hard-wall model. It lies above the outer edge of the lower barrier, at $0.5-0.005\times17=0.415$ eV, so the wall helps to confine it. The count finds such levels as readily as bound ones; whether a level belongs to the well has to be judged from its wave function. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
well, barrier, grid step: 10.0, 12.0, 0.1 nm
masses well, barrier: 0.041, 0.075 m_e
band offset: 0.5 eV; gaps: 0.74, 1.5 eV
field: 0.05 MV/cm = 5.0 meV/nm
hbar^2/(2 m_e): 0.038100 eV nm^2; matrix size: 339
t in well, barrier: 92.926, 50.800 eV
first bracket: -0.0245 to 371.7301 eV
  step 1: trial 185.85279 eV, levels below 244
  step 2: trial 92.91414 eV, levels below 146
  step 3: trial 46.44482 eV, levels below 98
  step 4: trial 23.21016 eV, levels below 68
  step 5: trial 11.59283 eV, levels below 47
  step 6: trial 5.78417 eV, levels below 32
  step 7: trial 2.87983 eV, levels below 22
  step 8: trial 1.42767 eV, levels below 14
  step 9: trial 0.70158 eV, levels below 7
  step 10: trial 0.33854 eV, levels below 2
  step 11: trial 0.15702 eV, levels below 1
isolated after 11 counts: 0.15702 to 0.33854 eV
tolerance: 1e-12 eV; counts in all: 49
pivots computed in all: 16611
E2 by bisection: 0.19862627463 eV = 3.18234e-13 erg
E2 by full diagonalisation: 0.19862627463 eV
absolute difference: 1.2e-13 eV
rounding bound 5u max|b|: 5.2e-14 eV
plain minors overflow at row: 171
E1, E3 for comparison: 0.048234, 0.432784 eV
spacing E2-E1: 150.39 meV
E2 from differential equation: 0.19858947 eV
grid error of E2 at step 0.2 nm: 146.72 ueV
grid error of E2 at step 0.1 nm: 36.81 ueV
grid error of E2 at step 0.05 nm: 9.21 ueV
error ratio 0.1 to 0.05 nm: 3.997
E2 extrapolated from two grids: 0.19858948 eV
E1, E2 nonparabolic: 0.0504, 0.1810 eV
nonparabolic shift of E2: -17.6 meV
nonparabolic spacing: 130.6 meV
sheet density: 1.0e+12 cm^-2; permittivity: 13.9
spacing change from electron field: -5.96 meV
E2 shift, well wider by 0.3 nm: -8.46 meV
E2 shift, in-plane energy kT: -1.24 meV
kT at 300 K: 25.85 meV; Fermi level - E1: 55.5 meV
subband 2 filling, parabolic spacing: 1.11%
same, nonparabolic spacing: 2.37%
E2 rise due to hard walls: 3.64 neV
leakage width of E2: 7.45 neV
leakage lifetime: 88 ns
potential drop across stack: 0.170 eV
```
